# Why dc Bias Leaves the Net Plasma Force on a Wall Unchanged: a numerical check

```python
"""
Result under test: with cold ions absorbed at a planar wall and Boltzmann
electrons, the net force per area on the wall behind a collisionless dc sheath
is 2 n_s kTe at every negative wall bias:
    ion momentum flux + electron pressure - eps0 E_wall^2 / 2 = 2 n_s kTe.
The electron push is the full Boltzmann pressure, which also counts electrons
moving away from the wall. A wall that absorbs every electron feels about half
of it, and the net force is then about 0.6% lower at the floating drop.
Symbols: n_s = density at the sheath edge, Te = electron temperature,
eta = e (phi_edge - phi) / kTe, u = ion speed / Bohm speed,
field = d eta / dx with x in Debye lengths of the sheath edge.
Scaled forces per area are in units of n_s kTe.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq


def solve_sheath(eta_wall, entry_speed=1.0, edge_field=1e-5, drag=0.0):
    """Integrate ion motion and Poisson's equation from the edge to the wall.
    drag = Debye length / charge-exchange mean free path."""
    def slopes(x, state):
        eta, field, u = state
        return [field, entry_speed / u - np.exp(-eta), field / u - drag * u]

    def at_wall(x, state):
        return state[0] - eta_wall
    at_wall.terminal = True
    run = solve_ivp(slopes, (0, 2000), [0.0, edge_field, entry_speed],
                    method="DOP853", rtol=1e-10, atol=1e-12,
                    events=at_wall, dense_output=True)
    assert run.status == 1
    x = np.linspace(0, run.t[-1], 40001)
    eta, field, u = run.sol(x)
    ion_density = entry_speed / u
    charge = simpson(ion_density - np.exp(-eta), x=x)
    return dict(x=x, eta=eta, u=u, ion_density=ion_density,
                ion=ion_density[-1] * u[-1]**2, electron=np.exp(-eta[-1]),
                pull=charge**2 / 2, field=field[-1],
                width=x[-1] - np.interp(1.0, eta, x))


# Inputs of the example (rough typical values for an argon etching plasma)
te_ev, density_cm3, gas_mtorr, gas_k = 3.0, 5e10, 5.0, 350.0
argon_u, silicon_u = 39.95, 28.09
cross_section_cm2 = 5e-15
ti_ev, reflected_fraction = 0.05, 0.02
sputter_yield, sputter_ev, secondary_yield = 0.2, 5.0, 0.1

kte = te_ev * const.e
n_s = density_cm3 * 1e6
ion_mass = argon_u * const.atomic_mass
bohm_speed = np.sqrt(kte / ion_mass)
debye = np.sqrt(const.epsilon_0 * kte / (n_s * const.e**2))
unit_mpa = n_s * kte * 1e3
gas_pa = gas_mtorr * 1e-3 * const.torr
free_path = const.k * gas_k / (gas_pa * cross_section_cm2 * 1e-4)
floating_eta = 0.5 * np.log(ion_mass / (2 * np.pi * const.m_e))

print(f"electron temperature: {te_ev:.1f} eV")
print(f"sheath-edge density: {density_cm3:.1e} cm^-3")
print(f"gas pressure: {gas_mtorr:.1f} mTorr; gas and wall: {gas_k:.0f} K")
print(f"argon mass: {argon_u:.2f} u")
print(f"Bohm speed: {bohm_speed/1e3:.3f} km/s")
print(f"Debye length at edge: {debye*1e6:.1f} um")
print(f"n_s kTe: {unit_mpa:.2f} mPa")
print(f"predicted net force per area 2 n_s kTe: {2*unit_mpa:.2f} mPa")
print(f"same, converted: {2*unit_mpa/const.torr:.3f} mTorr")
print(f"floating wall drop: {floating_eta*te_ev:.2f} V")

# Force at several wall drops, with the pull found from summed sheath charge
for drop in (floating_eta * te_ev, 50.0, 200.0, 500.0):
    eta_wall = drop / te_ev
    s = solve_sheath(eta_wall)
    net = s["ion"] + s["electron"] - s["pull"]
    assert abs(net - 2) < 3e-4  # finite starting field leaves about 6e-5
    assert abs(s["ion"] - np.sqrt(1 + 2 * eta_wall)) < 1e-6
    pull_formula = np.sqrt(1 + 2 * eta_wall) + np.exp(-eta_wall) - 2
    assert abs(s["pull"] - pull_formula) < 3e-4
    assert abs(s["field"]**2 / 2 - s["pull"]) < 3e-4
    field_kv_cm = s["field"] * te_ev / debye / 1e5
    print(f"wall drop {drop:.2f} V:")
    print(f"  ion push {s['ion']*unit_mpa:.2f} mPa, "
          f"electron push {s['electron']*unit_mpa:.3f} mPa")
    print(f"  electrostatic pull {s['pull']*unit_mpa:.2f} mPa, "
          f"net {net*unit_mpa:.2f} mPa")
    print(f"  wall field {field_kv_cm:.3f} kV/cm, width from eta=1 "
          f"to wall {s['width']*debye*1e3:.3f} mm")

# Faster entry changes the constant, but the bias still drops out
fast_nets = []
for eta_wall in (10.0, 100.0):
    s = solve_sheath(eta_wall, entry_speed=np.sqrt(1.5))
    fast_nets.append(s["ion"] + s["electron"] - s["pull"])
assert np.allclose(fast_nets, 2.5, atol=3e-4)
print(f"net for entry energy 1.5 times Bohm: {fast_nets[0]:.3f} and "
      f"{fast_nets[1]:.3f} n_s kTe at eta = 10 and 100")


# Presheath with ionization: solve continuity and momentum balance together
def presheath_slope(u, state):
    n = state[0]
    matrix = [[u, -n], [1.0, u * n]]
    return [np.linalg.solve(matrix, [-n, -n * u])[0]]


presheath = solve_ivp(presheath_slope, (0, 1), [1.0], rtol=1e-9, atol=1e-11)
edge_ratio = presheath.y[0, -1]
assert abs(edge_ratio - 0.5) < 1e-6
print(f"fluid presheath n_s/n_0: {edge_ratio:.4f}")

# Charge exchange: momentum handed to fast neutrals, at a 200 V drop
drag = debye / free_path
s = solve_sheath(200 / te_ev, edge_field=drag, drag=drag)
neutral = simpson(drag * s["ion_density"] * s["u"]**2, x=s["x"])
charged_net = s["ion"] + s["electron"] - s["field"]**2 / 2
assert abs(charged_net + neutral + drag**2 / 2 - 2) < 1e-5
assert charged_net < 2 - 10 * drag**2
print(f"assumed charge-exchange cross-section: {cross_section_cm2:.1e} cm^2")
print(f"charge-exchange mean free path: {free_path*1e3:.2f} mm")
print("200 V with charge exchange:")
print(f"  net without fast neutrals {charged_net*unit_mpa:.2f} mPa")
print(f"  push of fast neutrals {neutral*unit_mpa:.2f} mPa")
print(f"  sum {(charged_net+neutral)*unit_mpa:.2f} mPa")
print(f"  edge-field stress / net force: {100*drag**2/4:.1e} %")


# Absorbing wall: electrons fast enough to reach it do not return
def electron_moment(eta, eta_wall, power):
    cutoff = np.sqrt(2 * max(eta_wall - eta, 0.0))
    value = quad(lambda v: v**power * np.exp(-v*v/2) / np.sqrt(2*np.pi),
                 -cutoff, 12, epsabs=1e-12, epsrel=1e-11, limit=100)[0]
    return np.exp(-eta) * value


for name, eta_wall in (("floating", floating_eta), ("50 V", 50 / te_ev)):
    n_edge = electron_moment(0, eta_wall, 0)
    h = 1e-3
    slope = (electron_moment(h, eta_wall, 0)
             - electron_moment(-h, eta_wall, 0)) / (2 * h * n_edge)
    entry2 = -1 / slope
    edge_total = entry2 + electron_moment(0, eta_wall, 2) / n_edge
    stress = quad(lambda q: np.sqrt(entry2 / (entry2 + 2*q))
                  - electron_moment(q, eta_wall, 0) / n_edge,
                  0, eta_wall, epsabs=1e-8, limit=100)[0]
    wall_total = (np.sqrt(entry2 * (entry2 + 2 * eta_wall))
                  + electron_moment(eta_wall, eta_wall, 2) / n_edge - stress)
    assert abs(wall_total - edge_total) < 1e-6
    print(f"electron-loss correction, {name}: "
          f"{100*(wall_total/2-1):.1e} % of net")

# Warm ions: uniform band of entry speeds, marginal edge condition
ti_ratio = ti_ev / te_ev
half_band = np.sqrt(3 * ti_ratio)


def edge_mismatch(mean_speed):
    def density(eta):
        return (np.sqrt((mean_speed + half_band)**2 + 2*eta)
                - np.sqrt((mean_speed - half_band)**2 + 2*eta)) / (2*half_band)
    return (density(1e-4) - density(-1e-4)) / 2e-4 + 1


mean_speed = brentq(edge_mismatch, 0.8, 1.5)
warm_total = 1 + quad(lambda v: v*v / (2*half_band),
                      mean_speed - half_band, mean_speed + half_band)[0]
assert abs(warm_total - (2 + 4 * ti_ratio)) < 1e-6
print(f"warm-ion correction at Ti = {ti_ev:.2f} eV: "
      f"{100*(warm_total/2-1):.2f} % of net")

# Recoil of particles leaving the wall, relative to the net force
mean_normal = (quad(lambda v: v*v*np.exp(-v*v/2), 0, 12)[0]
               / quad(lambda v: v*np.exp(-v*v/2), 0, 12)[0])
assert abs(mean_normal - np.sqrt(np.pi / 2)) < 1e-8
thermal = mean_normal * np.sqrt(const.k * gas_k / kte) / 2
print(f"thermal re-emission recoil: {100*thermal:.2f} % of net")
print(f"assumed reflected momentum fraction: {reflected_fraction:.2f}")
for drop in (50.0, 200.0, 500.0):
    reflected = reflected_fraction * np.sqrt(1 + 2 * drop / te_ev) / 2
    print(f"  reflection recoil at {drop:.0f} V: {100*reflected:.2f} % of net")
mean_cosine = (quad(lambda a: np.cos(a)**2 * np.sin(a), 0, np.pi/2)[0]
               / quad(lambda a: np.cos(a) * np.sin(a), 0, np.pi/2)[0])
sputter = (sputter_yield * mean_cosine
           * np.sqrt(2 * silicon_u * sputter_ev / (argon_u * te_ev)) / 2)
print(f"assumed silicon sputtering: yield {sputter_yield:.1f}, "
      f"atom energy {sputter_ev:.1f} eV, mass {silicon_u:.2f} u")
print(f"  sputtering recoil: {100*sputter:.2f} % of net")
secondary = (secondary_yield * np.sqrt(2 * 200 / te_ev)
             * np.sqrt(const.m_e / ion_mass) / 2)
print(f"secondary electrons, assumed yield {secondary_yield:.1f}, 200 V: "
      f"{100*secondary:.2f} % of net")
print(f"gas pressure balanced on the back: {gas_pa*1e3:.1f} mPa")
print("no test failed")
```

Output:

```
electron temperature: 3.0 eV
sheath-edge density: 5.0e+10 cm^-3
gas pressure: 5.0 mTorr; gas and wall: 350 K
argon mass: 39.95 u
Bohm speed: 2.692 km/s
Debye length at edge: 57.6 um
n_s kTe: 24.03 mPa
predicted net force per area 2 n_s kTe: 48.07 mPa
same, converted: 0.361 mTorr
floating wall drop: 14.04 V
wall drop 14.04 V:
  ion push 77.35 mPa, electron push 0.223 mPa
  electrostatic pull 29.50 mPa, net 48.07 mPa
  wall field 0.816 kV/cm, width from eta=1 to wall 0.217 mm
wall drop 50.00 V:
  ion push 140.82 mPa, electron push 0.000 mPa
  electrostatic pull 92.75 mPa, net 48.07 mPa
  wall field 1.447 kV/cm, width from eta=1 to wall 0.526 mm
wall drop 200.00 V:
  ion push 278.54 mPa, electron push 0.000 mPa
  electrostatic pull 230.48 mPa, net 48.07 mPa
  wall field 2.282 kV/cm, width from eta=1 to wall 1.311 mm
wall drop 500.00 V:
  ion push 439.43 mPa, electron push 0.000 mPa
  electrostatic pull 391.37 mPa, net 48.07 mPa
  wall field 2.973 kV/cm, width from eta=1 to wall 2.441 mm
net for entry energy 1.5 times Bohm: 2.500 and 2.500 n_s kTe at eta = 10 and 100
fluid presheath n_s/n_0: 0.5000
assumed charge-exchange cross-section: 5.0e-15 cm^2
charge-exchange mean free path: 14.50 mm
200 V with charge exchange:
  net without fast neutrals 32.83 mPa
  push of fast neutrals 15.23 mPa
  sum 48.07 mPa
  edge-field stress / net force: 3.9e-04 %
electron-loss correction, floating: -6.3e-01 % of net
electron-loss correction, 50 V: -1.5e-05 % of net
warm-ion correction at Ti = 0.05 eV: 3.33 % of net
thermal re-emission recoil: 6.28 % of net
assumed reflected momentum fraction: 0.02
  reflection recoil at 50 V: 5.86 % of net
  reflection recoil at 200 V: 11.59 % of net
  reflection recoil at 500 V: 18.28 % of net
assumed silicon sputtering: yield 0.2, atom energy 5.0 eV, mass 28.09 u
  sputtering recoil: 10.21 % of net
secondary electrons, assumed yield 0.1, 200 V: 0.21 % of net
gas pressure balanced on the back: 666.6 mPa
no test failed
```
